\section*{Uniform curvature in the bowl-to-cylinder bifurcation of a thin wafer}

A free circular wafer of radius $a$, thickness $h$ and Poisson ratio $\nu$, bent by a uniformly stressed film, loses its spherical shape at the curvature $\kappa_c=4h/(a^2\sqrt{1+\nu})$, provided that its curvatures are taken to be the same at every point. I want to know what that proviso costs. I first derive the result so that the assumption enters at a single step. Then I admit the lowest non-uniform shapes and evaluate the change for a model glass wafer with a silicon nitride film.

\subsection*{The premises I keep}

The wafer is flat when unstressed, isotropic and linearly elastic, with Young's modulus $E$ and bending stiffness $D=Eh^3/[12(1-\nu^2)]$. It is a F\"oppl--von K\'arm\'an plate, so strains and slopes are small. Its edge is free, and neither gravity nor a support acts on it. A film of thickness $h_f\ll h$ and equibiaxial stress $\sigma$ covers one face. I let the film supply a constant force $\sigma h_f$ per unit length at the distance $h/2$ from the midplane, and no stiffness. Tension is positive, and the deflection $w$ is positive towards the film side.

The film force contracts the midplane uniformly, which drops out when I count the membrane forces of wafer and film together. It also exerts a moment $\sigma h_fh/2$ per unit length. I write this moment as $D(1+\nu)\kappa_S$, which defines the Stoney curvature
\begin{equation}
\kappa_S=\frac{6(1-\nu)\,\sigma h_f}{Eh^2}.
\label{eq:stoney}
\end{equation}
The membrane forces derive from an Airy function $F$. Compatibility requires $\nabla^4F=-Eh\,\det\nabla\nabla w$, and the free edge allows me to set $F=\partial_rF=0$ at $r=a$. With these edge values the integral of $\det\nabla\nabla F$ vanishes, and the energy is
\begin{equation}
\mathcal E=\int\left\{\frac D2\left[(\nabla^2w)^2-2(1-\nu)\det\nabla\nabla w\right]-D(1+\nu)\kappa_S\nabla^2w+\frac{(\nabla^2F)^2}{2Eh}\right\}dA .
\end{equation}
Without the last term, the minimum is a sphere of curvature $\kappa_S$.

I use polar coordinates $\rho=r/a$ and $\theta$, and put $w=4hu$ and $F=-16Eh^3f$. Curvatures are then measured in units of $4h/a^2$, and the load is $s=\kappa_Sa^2/(4h)$. With $\langle\cdot\rangle$ for the average over the unit disc, the energy in units of $8\pi Dh^2/a^2$ is
\begin{equation}
U=\left\langle(\nabla^2u)^2-2(1-\nu)G-2(1+\nu)s\,\nabla^2u\right\rangle+192(1-\nu^2)\langle fG\rangle ,
\label{eq:U}
\end{equation}
where
\begin{equation}
G=\det\nabla\nabla u,\qquad \nabla^4f=G,\qquad f=\partial_\rho f=0\ \text{ at }\rho=1 .
\end{equation}
Here $G$ is the scaled Gaussian curvature, and two integrations by parts have turned $\langle(\nabla^2f)^2\rangle$ into $\langle fG\rangle$. So far I have assumed nothing about the shape.

\subsection*{Where the assumption enters}

It enters when I make $U$ stationary within the two-parameter family
\begin{equation}
u=\tfrac12k\rho^2+\tfrac12d\rho^2\cos2\theta ,
\end{equation}
whose principal curvatures $k+d$ and $k-d$ are constant. Then $G=k^2-d^2$, $f=G(1-\rho^2)^2/64$ and $\langle fG\rangle=G^2/192$, so that
\begin{equation}
U=2(1+\nu)k^2+2(1-\nu)d^2-4(1+\nu)sk+(1-\nu^2)(k^2-d^2)^2 .
\end{equation}
For the bowl, $d=0$, the condition $\partial U/\partial k=0$ gives
\begin{equation}
s=k+(1-\nu)k^3 .
\label{eq:cap}
\end{equation}
The coefficient of $d^2$ is $2(1-\nu)-2(1-\nu^2)k^2$. It changes sign at $k^2=1/(1+\nu)$, where Eq.~\eqref{eq:cap} gives $s=2k/(1+\nu)$. In physical units the threshold is
\begin{equation}
\kappa_c=\frac{4h}{a^2\sqrt{1+\nu}},\qquad \kappa_{S,c}=\frac{8h}{a^2(1+\nu)^{3/2}} .
\label{eq:classic}
\end{equation}
At this load the Stoney curvature overestimates the bow $w(a)-w(0)$ by the factor $2/(1+\nu)$. Beyond it, the stationary states with $d\ne0$ have $k^2-d^2=1/(1+\nu)$ and $k=(1+\nu)s/2$. The product of the principal curvatures stays fixed while their sum grows, so the shape tends to a cylinder.

The loaded sphere is not, however, an equilibrium of Eq.~\eqref{eq:U}. If I vary a general axisymmetric $u$, the boundary term that multiplies the change of edge slope vanishes when
\begin{equation}
\eta\equiv\left.\frac{u''+\nu u'}{(1+\nu)s}\right|_{\rho=1}=1 ,
\label{eq:edge}
\end{equation}
with primes on $u$ denoting $\rho$-derivatives. This says that the bending moment of the wafer balances the film moment at the free edge. The sphere has $\eta=k/s$, which is $(1+\nu)/2$ at the threshold. Since $a$ and $h$ have been scaled out of Eq.~\eqref{eq:U}, no choice of wafer dimensions reduces this imbalance. The relative correction to Eq.~\eqref{eq:classic} depends on $\nu$ alone, and I order it by the degree of the polynomial admitted for $u$.

\subsection*{The lowest non-uniform shapes}

I add the next even power of $\rho$ to the bowl and to the disturbance:
\begin{equation}
u=\frac k2\rho^2+b\left(\frac{\rho^4}{4}-\frac{\rho^2}{2}\right)+\left[\frac d2\rho^2+e\left(\frac{\rho^4}{3}-\frac{\rho^2}{2}\right)\right]\cos2\theta .
\label{eq:trial}
\end{equation}
The $\rho^2$ terms inside the round brackets make the curvature tensor of each new shape average to zero over the disc. Thus $k\pm d$ keep their meaning as area-averaged curvatures, and the bending energy has no cross terms. The first average in Eq.~\eqref{eq:U} becomes
\begin{equation}
U_b=2(1+\nu)k^2+\tfrac43b^2+2(1-\nu)d^2+\tfrac23(3+\nu)e^2-4(1+\nu)sk .
\end{equation}

For the membrane term I put $t=\rho^2$. The bowl has the hoop curvature $k+b(t-1)$ and the radial curvature $k+b(3t-1)$. The Gaussian curvature of the whole shape is
\begin{equation}
G=\sum_{m=0}^{2}(g_m+q_m)t^m+\sum_{m=1}^{2}p_mt^m\cos2\theta+2e^2t^2\cos4\theta ,
\end{equation}
with coefficients of order zero, one and two in the disturbance $(d,e)$:
\begin{align}
(g_0,g_1,g_2)&=\left((k-b)^2,\ 4b(k-b),\ 3b^2\right),\\
(p_1,p_2)&=\left(4ek-2bd-2be,\ 4be\right),\\
(q_0,q_1,q_2)&=-\left((d-e)^2,\ 4e(d-e),\ 2e^2\right).
\end{align}
Different angular harmonics do not mix in $\langle fG\rangle$. The $\cos4\theta$ term therefore enters the energy at fourth order in the disturbance and plays no part in the threshold.

The sources $t^m$ and $t^m\cos2\theta$ produce, with the required edge values,
\begin{equation}
f=\frac{t^{m+2}-(m+2)t+m+1}{16(m+1)^2(m+2)^2},\qquad
f=\frac{t^{m+2}-(m+1)t^2+mt}{16m(m+1)(m+2)(m+3)}\cos2\theta ,
\end{equation}
respectively. I multiply the first by $192\,t^n$ and the second by $192\,t^n\cos2\theta$, and average over the disc. This gives two symmetric matrices,
\begin{align}
A_{mn}&=\frac{12}{(m+1)(m+2)(n+1)(n+2)(m+n+3)},\label{eq:A}\\
B_{mn}&=\frac{6}{(m+2)(m+3)(n+2)(n+3)(m+n+3)}.\label{eq:B}
\end{align}
To second order in the disturbance the energy is then
\begin{equation}
U=U_b+(1-\nu^2)\left(g^{T}Ag+2q^{T}Ag+p^{T}Bp\right).
\label{eq:U2}
\end{equation}
The entries of $A$ fall with $m$ and $n$: the higher powers of $t$, which are concentrated near the rim, cost less membrane energy.

\subsection*{The corrected bowl}

I introduce $\beta=b/k$ and $\mu=(1-\nu^2)k^2$. The vector needed in Eq.~\eqref{eq:U2} is
\begin{equation}
Ag=k^2\left(1-\beta+\tfrac{3}{10}\beta^2,\ \ \tfrac14-\tfrac{7}{30}\beta+\tfrac1{15}\beta^2,\ \ \tfrac1{10}-\tfrac4{45}\beta+\tfrac{31}{1260}\beta^2\right),
\end{equation}
and $g^TAg=k^4P(\beta)$ with
\begin{equation}
P(\beta)=1-2\beta+\tfrac53\beta^2-\tfrac23\beta^3+\tfrac3{28}\beta^4 .
\end{equation}
The term $-2\beta$ lowers the membrane energy linearly in $b$, whereas the bending cost is quadratic. A loaded sphere therefore relaxes towards positive $\beta$, which flattens its centre and raises the radial curvature at its rim.

At $d=e=0$ the condition $\partial U/\partial b=0$ reads $\tfrac83\beta+\mu\,dP/d\beta=0$, and $\partial U/\partial k=0$ involves the combination $P-\tfrac14\beta\,dP/d\beta$. Written out, the two conditions give the bowl in parametric form:
\begin{align}
\mu&=\frac{4\beta}{3-5\beta+3\beta^2-\tfrac9{14}\beta^3},\label{eq:mu}\\
s&=k+(1-\nu)k^3\left(1-\tfrac32\beta+\tfrac56\beta^2-\tfrac16\beta^3\right).\label{eq:s}
\end{align}
Its centre curvature is $k(1-\beta)$, and its bow is
\begin{equation}
w(a)-w(0)=2hk\left(1-\tfrac12\beta\right).
\label{eq:bow}
\end{equation}
At small load $\beta\simeq3\mu/4$, so Eq.~\eqref{eq:s} agrees with Eq.~\eqref{eq:cap} through order $k^3$. The threshold of Eq.~\eqref{eq:classic} lies at $\mu=1-\nu$, which is of order one, so I keep the full dependence on $\beta$.

\subsection*{The corrected threshold}

The part of Eq.~\eqref{eq:U2} that is quadratic in the disturbance is $H_{11}d^2+2H_{12}de+H_{22}e^2$, with
\begin{align}
H_{11}&=2(1-\nu)-\mu\left(2-2\beta+\tfrac{17}{30}\beta^2\right),\\
H_{12}&=\mu\left(1-\tfrac{17}{15}\beta+\tfrac13\beta^2\right),\\
H_{22}&=\tfrac23(3+\nu)-\mu\left(\tfrac4{15}-\tfrac{22}{45}\beta+\tfrac{517}{3150}\beta^2\right).
\end{align}
This form is positive definite at zero load. The bowl loses its stability against the $\cos2\theta$ disturbance at the first zero of the determinant,
\begin{equation}
H_{11}H_{22}-H_{12}^2=0 .
\label{eq:det}
\end{equation}
With Eq.~\eqref{eq:mu} inserted, this is a single equation for $\beta$ at given $\nu$. Its root fixes $k$ through $\mu$, and the load through Eq.~\eqref{eq:s}. This is the first correction I was after. Setting $\beta=0$ and $e=0$, with $\mu$ left free, reduces the condition to $H_{11}=0$ and recovers Eq.~\eqref{eq:classic}.

\subsection*{Size for the glass wafer}

The wafer has a diameter of 100 mm and a thickness of 100 $\mu$m, so the unit of curvature is $4h/a^2=0.160\ \mathrm{m^{-1}}$. For the glass I assume $E=70$ GPa and $\nu=0.2$, and for the nitride film I assume $h_f=200$ nm. The numbers below belong to this model. The assumed $E$ and $h_f$ serve to convert $\kappa_S$ into a film stress by Eq.~\eqref{eq:stoney} and cancel from the relative corrections.

The load rises monotonically with $\beta$ up to the first root of Eq.~\eqref{eq:det}, which is $\beta=0.391$. There $k=1.054$ and $s=1.552$, against $k=0.9129$ and $s=1.521$ for uniform curvature. The table gives the state at the threshold in physical units. The quartic column is the first correction, and the sextic column is explained in the next subsection.

\begin{center}
\begin{tabular}{lccc}
\hline
At the threshold & uniform & quartic & sextic\\
\hline
Mean curvature ($\mathrm{m^{-1}}$) & 0.1461 & 0.1687 & 0.1698\\
Centre curvature ($\mathrm{m^{-1}}$) & 0.1461 & 0.1027 & 0.0914\\
Stoney curvature ($\mathrm{m^{-1}}$) & 0.2434 & 0.2483 & 0.2501\\
Film stress (MPa) & 177.5 & 181.1 & 182.4\\
Bow ($\mu$m) & 182.6 & 169.6 & 168.6\\
Stoney bow divided by bow & 1.67 & 1.83 & 1.85\\
Edge moment ratio $\eta$ & 0.60 & 1.12 & 1.03\\
\hline
\end{tabular}
\end{center}

The first correction raises the mean curvature at the threshold by 15.5\% and lowers the bow by 7.1\%. These opposite signs are compatible because the mean curvature is fixed by the edge slope, whereas the bow is the integral of the slope and feels the flattened centre. The critical film stress rises by 2.0\%, less than a fifth of the relative change in mean curvature.

To see why the stress moves so little, I release the two new amplitudes one at a time. With $b$ free and $e=0$, the threshold is $H_{11}=0$ on the relaxed bowl, and the critical stress rises by 16.6\%. With $e$ free and $b=0$, it is Eq.~\eqref{eq:det} at $\beta=0$ on the sphere of Eq.~\eqref{eq:cap}. The disturbance can then choose a softer shape, and the critical stress falls by 13.2\%. The small net shift comes from two larger effects of opposite sign, so I have to correct the bowl and the disturbance together.

The relation between bow and stress has no such compensation, because the disturbance does not enter it. If I take the quartic bow at the threshold, read it as a sphere with $k=[w(a)-w(0)]/(2h)$ and apply Eq.~\eqref{eq:cap}, I underestimate the film stress by 13.9\%.

\subsection*{One degree further}

Because the shift in stress is a difference of larger terms, I compare it with the effect of the next pair of shapes. I add $\gamma k(4\rho^6-9\rho^4+6\rho^2)/12$ to the bowl and a free multiple of $\rho^6\cos2\theta$ to the disturbance. The new bowl shape has zero mean curvature, adds $\tfrac45\gamma^2k^2$ to $U_b$ and adds $\gamma/6$ to the bracket of Eq.~\eqref{eq:bow}. The sources $g$, $p$ and $q$ now run up to $t^4$, and Eqs.~\eqref{eq:A}--\eqref{eq:U2} apply with the longer vectors. With $g^TAg=k^4P(\beta,\gamma)$, the threshold follows from
\begin{equation}
\tfrac83\beta+\mu\frac{\partial P}{\partial\beta}=0,\qquad
\tfrac85\gamma+\mu\frac{\partial P}{\partial\gamma}=0,\qquad
\det H=0 ,
\end{equation}
where $H$ is now the $3\times3$ matrix of the quadratic form in the disturbance. The load is
\begin{equation}
s=k+(1-\nu)k^3\left(P-\frac\beta4\frac{\partial P}{\partial\beta}-\frac\gamma4\frac{\partial P}{\partial\gamma}\right).
\end{equation}
Solving numerically, I find $\beta=0.386$ and $\gamma=-0.0756$, which give the last column of the table.

The mean curvature and the critical stress rise by a further 0.7\% and 0.7\%, each less than its first correction. The ratio $\eta$ comes closer to the value 1 required by Eq.~\eqref{eq:edge} at each step. The centre curvature falls by another 11\%, so the quartic shape settles this local quantity less well than it settles the mean curvature and the load.

For a free isotropic plate with a film of no stiffness and $\nu=0.2$, the quartic and sextic shapes thus put the critical film stress 2.0\% and 2.7\% above the value implied by Eq.~\eqref{eq:classic}. Both make the Stoney overestimate of the bow at the threshold larger than $2/(1+\nu)=1.67$: the factor becomes 1.83 with the first correction and 1.85 with the second.